\section*{Question}

\textbf{Which line is at fault in this wrong calculation of the scallop depth under an ideal polymer skin?}

I am modelling one trench of a silicon X-ray grating, etched in cycles of passivation, floor opening and isotropic etching, with an etch distance of $r=80$ nm per cycle. The model has four premises.

\begin{itemize}
\item[P1.] The trench is long and straight, so the problem is two-dimensional. The mask does not erode and has an opening of width $w$. The coordinate $x$ is measured from the right edge of the opening and is positive under the mask; $z$ is the depth below the underside of the mask. Points are written $(x,z)$, and the left wall is the mirror image of the right one.
\item[P2.] Each cycle starts by covering all bare silicon with a polymer skin of zero thickness. Vertical ions then strip the skin from the flat floor, $-w\le x\le 0$. They remove no silicon and leave the skin intact at $x>0$.
\item[P3.] During the etch step, bare silicon recedes along its normal at a speed that is the same at every point and in every cycle. In one step it covers the distance $r$.
\item[P4.] The skin and the mask let no etchant through. They stay in place even where the silicon behind them has been removed.
\end{itemize}

By a \emph{scallop} I mean the piece of the finished wall that was cut by one etch step. Its \emph{depth} is the greatest distance of that piece from the chord joining its two ends. Angles are in radians.

The overlapping-circle construction lets each step remove a disc of radius $r$ about the edge of the opened floor, whether or not the skin is in the way. The centres are a distance $r$ apart, so neighbouring circles cross at $x=\sqrt{3}\,r/2$ and each surviving arc between two crossings subtends $\pi/3$. That gives the depth
\begin{equation}
d_{\mathrm c}=r\left(1-\cos\frac{\pi}{6}\right)=0.134\,r .
\label{eq:circles}
\end{equation}
I want the steady depth when the skin is respected as an obstacle.

\textbf{My attempt, which is wrong:}

\begin{itemize}
\item[W1.] The first step starts from the mask edge $(0,0)$. It lowers the floor to $z=r$ and cuts a quarter circle of radius $r$ under the mask, from $(0,r)$ to $(r,0)$. I measure the angle $\theta$ on this circle from the downward vertical.
\item[W2.] The second step starts from the new floor edge $(0,r)$. The etch creeps along the back of the skin for an arc length $r$, which is an angle of 1. It stops at $(r\sin 1,\,r\cos 1)$ and leaves a cusp there.
\item[W3.] What survives of the quarter circle is the first scallop. It runs from $\theta=1$ to $\theta=\pi/2$ and subtends the angle $\beta=\pi/2-1$.
\item[W4.] The depth of a circular arc is its sagitta, so this scallop has the depth
\begin{equation}
d_1=r\left(1-\cos\frac{\beta}{2}\right).
\label{eq:first}
\end{equation}
\item[W5.] All cycles follow the same recipe, so all scallops, the first included, are congruent. The steady depth is therefore
\begin{equation}
d_{\mathrm{wrong}}=d_1=0.0405\,r=3.24\ \mathrm{nm}\qquad\text{(wrong)}.
\label{eq:wrong}
\end{equation}
\end{itemize}

How can one see that \eqref{eq:wrong} is wrong, which line fails, and how far is it from the correct depth?

\section*{Answer}

Lines W1 to W4 are right. Line W5 is wrong, because it counts the first scallop among the repeating ones, and the first scallop has no earlier arc above it. Every later scallop has an upper part, an involute of the preceding arc, which the first one lacks. With that part included, the steady depth is $r(1-\sin 1)$. I keep your premises, your coordinates and your definition of depth throughout.

One rule serves for all that follows. By P3 the front advances along its normal at uniform speed, so Huygens' principle applies, and by P4 the skin and the mask are obstacles. A step therefore removes those points of the silicon that can be reached from the opened floor by a path of length at most $r$. The path must run through the silicon or along its boundary, without crossing the skin or the mask.

Paths going straight down lower the floor by $r$ in each step. After $n$ steps the right edge of the floor is at
\begin{equation}
\mathbf E_n=(0,\,nr),
\label{eq:edge}
\end{equation}
and $\mathbf E_0$ is the edge of the mask opening. A path from the floor to a point with $x>0$ has to cross the line $x=0$ at or below the current edge. The straight descent from the edge to that crossing is no longer than the part of the path that it replaces. The right wall is therefore fixed by paths that start at the edge.

\subsection*{The symptom}

\textbf{Your scallop is too short to repeat.} The floor descends by $r$ per cycle, and each cycle adds one scallop. If the scallops are all alike, each must span a vertical distance $r$ for the wall to keep up with the floor. The arc of W3 has its ends at $(r,0)$ and $(r\sin 1,\,r\cos 1)$, so its chord has the length
\begin{equation}
\ell=2r\sin\frac{\beta}{2}=45.0\ \mathrm{nm}.
\label{eq:chord}
\end{equation}
This is less than the advance of 80 nm per cycle, so the arc cannot bridge one period in any orientation. In its actual orientation it spans a vertical distance of $r\cos 1=43.2$ nm.

The chord is also tilted from the vertical, by $\beta/2=0.285$ rad, with its lower end nearer to the trench axis than its upper end by $r(1-\sin 1)$. Translated copies laid end to end would move the wall inward by that amount in every cycle. The seventh cusp would then lie at $x<0$, inside the column that is opened and etched in every cycle. A wall that repeats under the translation from $\mathbf E_n$ to $\mathbf E_{n+1}$ must instead have vertical chords.

\textbf{Your depth also violates a lower bound.} A path that avoids the skin is no shorter than the straight line between its ends. Each step therefore removes, at $x>0$, nothing outside its disc in the overlapping-circle construction. Halfway in depth between two centres, the true wall must then lie at $x\le\sqrt{3}\,r/2$.

On the other hand, the horizontal ray from $\mathbf E_n$ into $x>0$ is unobstructed, since none of the earlier discs reaches below $z=nr$. Each step thus still gets out to $x=r$, and the wall swings in $x$ by at least $r(1-\sqrt{3}/2)$. For scallops that bulge to one side of vertical chords, this swing is the depth. The steady depth $d$ must obey
\begin{equation}
d\ \ge\ d_{\mathrm c}=10.7\ \mathrm{nm}.
\label{eq:bound}
\end{equation}
The value of 3.24 nm in \eqref{eq:wrong} lies below this bound. The skin preserves silicon at the cusps without reducing the greatest undercut, so it cannot make the repeating scallops shallower than the circles do.

\subsection*{The faulty line}

The fault is the phrase ``the first included'' in W5. The shape cut by a step depends on the recipe and on the obstacle that the step finds at its starting edge. The recipe is the same in all cycles, but the obstacle is not.

The first step finds the flat underside of the mask, which runs horizontally from $\mathbf E_0$. There is no silicon above that level, all shortest paths are straight, and the front is a quarter circle. The second step finds the skin on that quarter circle, which curves upward and away from $\mathbf E_1$. Behind this skin there is silicon \emph{above} the level of the opened floor, and the etch climbs into it.

Line W2 already uses this climb to locate the cusp. But W2 follows a single point of the second front, the one that slides along the skin. The stretch of that front between the cusp and the level of the floor belongs to the second scallop and appears nowhere in W3 or W4. Equation \eqref{eq:first} is the correct depth of a scallop that occurs once, directly under the mask.

\subsection*{The mended derivation}

\textbf{The starting shape.} Define the unit vectors
\begin{equation}
\mathbf e(\theta)=(\sin\theta,\ \cos\theta),\qquad
\mathbf t(\theta)=(\cos\theta,\ -\sin\theta),
\label{eq:frame}
\end{equation}
which satisfy $\mathbf e'=\mathbf t$ and $\mathbf t'=-\mathbf e$, the prime denoting $d/d\theta$. Suppose that after step $n$ the wall in the range $(n-1)r\le z\le nr$ is the quarter circle
\begin{equation}
\mathbf C_n(\theta)=\mathbf E_{n-1}+r\,\mathbf e(\theta),\qquad 0\le\theta\le\frac{\pi}{2}.
\label{eq:arc}
\end{equation}
By W1 this is true for $n=1$. The arc begins at $\mathbf C_n(0)=\mathbf E_n$ with the horizontal tangent $\mathbf t(0)=(1,0)$. The next passivation coats it, the floor is opened, and step $n+1$ spreads from $\mathbf E_n$ into two regions.

\textbf{Below the level of the opened floor.} Points with $x>0$ and $z\ge nr$ are reached from $\mathbf E_n$ along straight lines. The front there is a quarter circle of radius $r$ about $\mathbf E_n$, which is $\mathbf C_{n+1}$. The supposition thus passes from $n$ to $n+1$, and by induction \eqref{eq:arc} holds for every $n\ge 1$.

\textbf{Above the level of the opened floor.} For a point of the silicon with $z<nr$, the straight line from $\mathbf E_n$ would cross the skin. The shortest path round this convex obstacle has the shape of a taut string: it follows the back of the skin up to some angle $\theta$ and leaves along the tangent. The part on the skin uses the length $r\theta$, which leaves $r(1-\theta)$ for the straight part. The end of the string traces the curve
\begin{equation}
\mathbf I_{n+1}(\theta)=\mathbf C_n(\theta)+r(1-\theta)\,\mathbf t(\theta),\qquad 0\le\theta\le 1,
\label{eq:involute}
\end{equation}
which is an involute of the circle $\mathbf C_n$. Its components are
\begin{align}
x(\theta)&=r\left[\sin\theta+(1-\theta)\cos\theta\right],\label{eq:x}\\
z(\theta)&=(n-1)r+r\left[\cos\theta-(1-\theta)\sin\theta\right].\label{eq:z}
\end{align}
On differentiating \eqref{eq:involute}, the two terms along $\mathbf t$ cancel and leave $\mathbf I_{n+1}'=-r(1-\theta)\,\mathbf e$, that is,
\begin{equation}
x'=-r(1-\theta)\sin\theta,\qquad z'=-r(1-\theta)\cos\theta .
\label{eq:slopes}
\end{equation}
Both derivatives are negative for $0<\theta<1$, so the involute rises steadily and moves steadily toward the trench axis. It starts at $(r,\,nr)$, where it joins the upper end of $\mathbf C_{n+1}$ with a common vertical tangent. It ends where the string is used up, on the old arc, at the cusp
\begin{equation}
\mathbf K_n=\mathbf C_n(1)=\bigl(r\sin 1,\ (n-1)r+r\cos 1\bigr).
\label{eq:cusp}
\end{equation}
For $n=1$ this is the point found in W2.

\textbf{Why the wall repeats from the second scallop on.} The quarter circle has the length $\pi r/2$, and the string has the shorter length $r$. The string therefore runs out before it reaches the upper end of $\mathbf C_n$, and it never meets the involute or the mask above that end. The region it sweeps lies below $\mathbf K_n$, in the range of depths where the old wall is the circle \eqref{eq:arc}. Its straight parts are tangents of that circle and so lie in silicon, as the path rule requires.

Every step from the second on thus meets the same obstacle, shifted down by $r$ each time, and changes nothing above the cusp that it creates. Scallop $n$ is cut by step $n$ and takes its final form when step $n+1$ trims its lower end at $\mathbf K_n$. This is the corrected version of W5: \emph{all finished scallops with $n\ge 2$ are congruent}.

\textbf{The steady scallop.} For $n\ge2$, scallop $n$ runs from $\mathbf K_{n-1}$ to $\mathbf K_n$ and has two parts. The upper part is the involute $\mathbf I_n$, which leads from $\mathbf K_{n-1}$ down to the point of greatest undercut, $(r,\,(n-1)r)$. The lower part is the remnant of $\mathbf C_n$, from $\theta=\pi/2$ down to $\theta=1$. Their vertical spans are
\begin{equation}
h_{\mathrm{up}}=r(1-\cos 1)=36.8\ \mathrm{nm},\qquad
h_{\mathrm{low}}=r\cos 1=43.2\ \mathrm{nm},
\label{eq:spans}
\end{equation}
and they add up to $r$, which removes the first symptom. By \eqref{eq:cusp} both ends lie at $x=r\sin 1$, so the chord is vertical. On both parts $x$ increases monotonically from the cusp to the value $r$ at their junction. Under premises P1 to P4 the steady scallop depth is therefore
\begin{equation}
\boxed{d=r\,(1-\sin 1)}
\label{eq:result}
\end{equation}
or $d=0.159\,r$. It exceeds the $0.134\,r$ of the overlapping circles, so the bound \eqref{eq:bound} is met and the second symptom is gone as well.

\textbf{Where the first scallop fits in.} An upper part $\mathbf I_1$ would have to be unwound from an arc $\mathbf C_0$, and no such arc exists. Setting $n=0$ in \eqref{eq:cusp} would put its cusp at $z=-h_{\mathrm{up}}$, above the original silicon surface. The first scallop is congruent to the lower part of a steady scallop, and its upper end is a point of greatest undercut instead of a cusp. Its extent in $x$ does equal $d$, but its chord runs obliquely from that point to the cusp, and W4 measures the depth from this oblique chord.

\subsection*{Two checks on the involute}

\textbf{The front moves at the prescribed speed.} Take polar coordinates $(\rho,\varphi)$ about $\mathbf E_{n-1}$, with $\varphi$ measured from the downward vertical. The tangent from a point with $\rho>r$ touches the circle at $\theta=\varphi-\arccos(r/\rho)$ and has the length $\sqrt{\rho^2-r^2}$. In the region behind the skin, the length of the string from $\mathbf E_n$ is then
\begin{equation}
L(\rho,\varphi)=r\left[\varphi-\arccos\frac{r}{\rho}\right]+\sqrt{\rho^2-r^2}.
\label{eq:distance}
\end{equation}
Its gradient has the components
\begin{equation}
\frac{\partial L}{\partial\rho}=\frac{\sqrt{\rho^2-r^2}}{\rho},\qquad
\frac{1}{\rho}\frac{\partial L}{\partial\varphi}=\frac{r}{\rho},
\label{eq:gradient}
\end{equation}
whose squares add up to 1. Successive level lines of $L$ are thus separated by a normal distance equal to the increment of $L$, as P3 demands. At $\rho=r$ the radial component vanishes, so the front slides along the skin and meets it at a right angle. On the skin $L=r\varphi$, and the final front $L=r$ touches it at $\varphi=1$, in agreement with \eqref{eq:cusp}.

\textbf{The removed area balances.} The straight part of the string has the length $r(1-\theta)$ and sweeps the area $\tfrac12 r^2(1-\theta)^2\,d\theta$ as it turns through $d\theta$. At $x>0$, each step after the first removes this swept region together with a quarter disc:
\begin{equation}
A=\frac{\pi r^2}{4}+\frac{r^2}{2}\int_0^1(1-\theta)^2\,d\theta=r^2\left(\frac{\pi}{4}+\frac16\right).
\label{eq:area}
\end{equation}
On a repeating wall, the area removed per cycle must equal $\int x\,dz$ taken over one scallop. With \eqref{eq:x} and \eqref{eq:slopes} for the upper part, and with $s=z-(n-1)r$ for the lower part, the two contributions are
\begin{align}
\int_0^1 x\,(-z')\,d\theta&=r^2\left(\frac23-\frac{\sin 2}{4}\right),\label{eq:areaup}\\
\int_0^{r\cos 1}\sqrt{r^2-s^2}\,ds&=r^2\left(\frac{\pi}{4}-\frac12+\frac{\sin 2}{4}\right).\label{eq:arealow}
\end{align}
Their sum reproduces \eqref{eq:area}. The first step removes the quarter disc without the swept region, so it takes $r^2/6$ less from each wall than any later step does, although its recipe is the same.

\subsection*{The size of the error}

Since $\sin 1=\cos\beta$, the steady depth can be written $d=r(1-\cos\beta)$. Comparison with \eqref{eq:first} shows that the slip amounts to halving the angle in this formula. The ratio of the right result to the wrong one is
\begin{equation}
\frac{d}{d_1}=\frac{1-\cos\beta}{1-\cos(\beta/2)}=4\cos^2\frac{\beta}{4}=3.92,
\label{eq:ratio}
\end{equation}
independent of $r$ and $w$. For your grating trench, with $r=80$ nm per cycle, the model gives the following values; the shortfall is taken relative to $d$.

\begin{center}
\begin{tabular}{lcccc}
\hline
Construction & Depth$/r$ & Depth (nm) & Shortfall (nm) & Shortfall (\%)\\
\hline
Steady scallop, Eq.~\eqref{eq:result} & 0.159 & 12.68 & -- & --\\
Overlapping circles, Eq.~\eqref{eq:circles} & 0.134 & 10.72 & 1.96 & 15.5\\
Wrong attempt, Eq.~\eqref{eq:wrong} & 0.0405 & 3.24 & 9.45 & 74.5\\
\hline
\end{tabular}
\end{center}

Taking the first scallop as the repeating one thus costs more accuracy than ignoring the skin as an obstacle altogether.

The error enters the width of the trench twice, once for each wall. For an assumed mask opening of $w=500$ nm, the model trench is $w+2r=660.0$ nm wide at the points of greatest undercut. Between opposite cusps its width is
\begin{equation}
w+2r-2d=w+2r\sin 1=634.6\ \mathrm{nm}.
\label{eq:neck}
\end{equation}
With $d_1$ in place of $d$ one would get 653.5 nm, which is too wide by 18.9 nm. The silicon bar between two such trenches would come out too thin at the cusps by the same amount.

The same slip biases an average that includes the first scallop along with later ones. The mean depth of the top $M$ finished scallops is
\begin{equation}
\bar d_M=\frac{d_1+(M-1)\,d}{M}=d-\frac{d-d_1}{M}.
\label{eq:mean}
\end{equation}
For an assumed count of $M=10$ this is 11.7 nm, too low by 7.4\,\%. An average that starts with the second scallop gives $d=r(1-\sin 1)=12.7$ nm for any number of finished scallops.